\section*{How Dense Must One Valley Be for 1e-10 Ohm Square Centimetre?}

\section*{Question}

A metal touches a heavily doped semiconductor whose electrons occupy one isotropic, spin-degenerate valley. Even if no electron is scattered or reflected, the contact has a resistance, because a finite electron density supplies a finite number of channels. At what density does this ballistic limit reach a resistance--area product of $10^{-10}\ \Omega\,\mathrm{cm}^2$ at zero temperature? How does that density scale with the target, and how far do temperature and an imperfect interface move the result?

\section*{Answer}

\subsection*{What is being calculated}

Let $\rho$ be the resistance between two reservoirs multiplied by the contact area. One reservoir feeds electrons into the semiconductor and the other is the metal. For the ideal limit, assume that

\begin{itemize}
\item the energy $E(k)$ depends on the magnitude of the wave vector alone and rises with it;
\item there is no scattering between the reservoirs;
\item every electron that arrives at the interface enters the metal.
\end{itemize}

The interface is taken as smooth, so the wave vector parallel to it, $\mathbf k_\parallel$, is conserved. The third assumption then requires the metal to have a state at the Fermi level for each $\mathbf k_\parallel$ that the semiconductor supplies.

\subsection*{From density to Fermi wave vector}

At zero temperature the electrons fill a sphere of radius $k_F$. Each volume $(2\pi)^3$ of wave-vector space holds one state per unit volume of crystal and per spin, so
\begin{equation}
n=2\,\frac{1}{(2\pi)^3}\,\frac{4\pi k_F^3}{3}=\frac{k_F^3}{3\pi^2},
\qquad k_F=(3\pi^2 n)^{1/3}.
\label{eq:n}
\end{equation}

\subsection*{From Fermi wave vector to current}

Raise the reservoir on the semiconductor side by the small energy $eV$, with $e>0$. States moving toward the metal are now filled up to $E_F+eV$, and states moving away from it up to $E_F$. Below $E_F$ the two directions carry equal and opposite currents, which cancel. What remains is the half-shell of forward states between $E_F$ and $E_F+eV$. With $\theta$ the angle from the interface normal and $v=(1/\hbar)\,dE/dk$, the magnitude of the current density is
\begin{align}
J&=e\,\frac{2}{(2\pi)^3}\int_{\rm half\text{-}shell} v\cos\theta\;d^3k \nonumber\\
&=\frac{2e}{8\pi^3}\left[2\pi\int_0^{\pi/2}\cos\theta\sin\theta\,d\theta\right]
\int k^2\,\frac{1}{\hbar}\frac{dE}{dk}\,dk .
\end{align}
The bracket equals $\pi$, since the angular integral is $1/2$. In the radial integral $(dE/dk)\,dk=dE$, so the slope of the band disappears:
\begin{equation}
J=\frac{e}{4\pi^2\hbar}\int_{E_F}^{E_F+eV}k^2\,dE
\simeq\frac{e^2k_F^2}{4\pi^2\hbar}\,V .
\end{equation}
The last form is the leading order in $V$. Inserting $\hbar=h/2\pi$ gives
\begin{equation}
\frac{J}{V}=\frac{2e^2}{h}\,\frac{k_F^2}{4\pi},
\qquad
\rho=\frac{h}{2e^2}\,\frac{4\pi}{k_F^2}.
\label{eq:rho}
\end{equation}

A heavy electron is slow, but its band has proportionately more states in a given energy window. The two effects cancel, so the mass is absent from $\rho$ at fixed density. This holds for any $E(k)$ that meets the first assumption, parabolic or not.

Equation (\ref{eq:rho}) can also be read as a count of channels. Through an area $A$, the allowed $\mathbf k_\parallel$ have density $A/(2\pi)^2$ and fill a disc of area $\pi k_F^2$. Their number per spin is
\begin{equation}
M=\frac{A}{(2\pi)^2}\,\pi k_F^2=\frac{A k_F^2}{4\pi},
\label{eq:M}
\end{equation}
and each contributes $2e^2/h$, both spins included.

\subsection*{The density}

Solving (\ref{eq:rho}) for $k_F$ and inserting it in (\ref{eq:n}) gives
\begin{equation}
n=\frac{1}{3\pi^2}\left[\frac{4\pi}{\rho}\,\frac{h}{2e^2}\right]^{3/2}.
\label{eq:answer}
\end{equation}
Since $1\ \mathrm{cm}^2=10^{14}\ \mathrm{nm}^2$, the target is $10^{4}\ \Omega\,\mathrm{nm}^2$. With $h/2e^2=12906.4\ \Omega$,
\begin{align}
k_F^2&=\frac{4\pi\times 12906.4\ \Omega}{10^4\ \Omega\,\mathrm{nm}^2}=16.22\ \mathrm{nm}^{-2},
\qquad k_F=4.027\ \mathrm{nm}^{-1},\\
n&=\frac{(4.027)^3}{3\pi^2}\ \mathrm{nm}^{-3}=2.21\ \mathrm{nm}^{-3}
=2.2\times10^{21}\ \mathrm{cm}^{-3}.
\end{align}

A square contact 100 nm on a side has an area of $10^{-10}\ \mathrm{cm}^2$, so at the target its resistance is $1\ \Omega$. By (\ref{eq:M}) it carries about 12\,900 channels per spin. The resistance is small because many channels conduct in parallel, although each alone has a resistance of about 13 k$\Omega$.

\subsection*{How the answer scales}

Equation (\ref{eq:answer}) gives $n\propto\rho^{-3/2}$. Halving the target multiplies the required density by $2^{3/2}=2.8$. In the other direction $\rho\propto n^{-2/3}$, so doping brings a less than proportional return: the number of electrons grows with the volume of the Fermi sphere, but the number of channels grows with its cross-section. At $n=1.0\times10^{21}\ \mathrm{cm}^{-3}$ the limit is
\begin{equation}
\rho=10^{-10}\times(2.206)^{2/3}\ \Omega\,\mathrm{cm}^2=1.7\times10^{-10}\ \Omega\,\mathrm{cm}^2 .
\end{equation}

The number of valleys matters too. Let $g$ identical isotropic valleys share the density, with every channel of each transmitted. Each valley then has $k_F=(3\pi^2n/g)^{1/3}$, and the channels per area add up to
\begin{equation}
\frac{M}{A}=\frac{g}{4\pi}\left(\frac{3\pi^2n}{g}\right)^{2/3}
=\frac{g^{1/3}}{4\pi}\,(3\pi^2n)^{2/3}.
\end{equation}
At fixed $\rho$ the product $g^{1/3}n^{2/3}$ is fixed, so $n\propto g^{-1/2}$. Four such valleys would need half the density of one.

\subsection*{Where the voltage is measured}

The result refers to the full drop between reservoirs. A potential assigned inside the ballistic semiconductor gives a different number. There, forward states are filled to $E_F+\delta$ and backward states to $E_F$, with $\delta=eV$. If $n(E)$ is the density of an equilibrium gas filled to energy $E$, the actual density is
\begin{equation}
\tfrac12\left[n(E_F+\delta)+n(E_F)\right]\simeq n(E_F)+\tfrac12\,n'(E_F)\,\delta
\simeq n\!\left(E_F+\tfrac12\delta\right)
\end{equation}
to first order in $\delta$. The local potential lies midway, and half of the drop belongs to the contact with the metal. If this half alone is required to equal $10^{-10}\ \Omega\,\mathrm{cm}^2$, the full value may be twice as large, and the density falls by $2^{3/2}$ to $7.8\times10^{20}\ \mathrm{cm}^{-3}$. A quoted limit therefore needs its convention stated. In a long semiconductor with scattering, the distribution near the interface is different, and this equal division is not derived here.

\subsection*{A real case: indium oxide}

The conduction band of $\mathrm{In_2O_3}$ has a single, nearly isotropic valley at the zone centre, which suits the model. Rough typical parameters are a mass $m=0.3\,m_e$ at heavy doping, a relative permittivity $\varepsilon_r=9$ and a body-centred cubic lattice with constant $a=1.01$ nm. Heavily doped films commonly reach roughly $10^{21}\ \mathrm{cm}^{-3}$, where the limit is the $1.7\times10^{-10}\ \Omega\,\mathrm{cm}^2$ already obtained. The best tin-doped films are reported near $2\times10^{21}\ \mathrm{cm}^{-3}$, where the limit is $1.07\times10^{-10}\ \Omega\,\mathrm{cm}^2$, so the density found above lies at the top of the attainable range or slightly beyond it.

The required density also strains the assumption of an isotropic valley. The nearest face of the Brillouin zone lies at half the shortest reciprocal-lattice vector, $\sqrt2\,\pi/a=4.40\ \mathrm{nm}^{-1}$, so the Fermi sphere reaches 92\% of the way to it. The primitive cell has volume $a^3/2$ and would hold 1.14 conduction electrons. A band near its zone boundary need not be isotropic. The resulting change in $\rho$ would have to come from the true Fermi surface and is not estimated here.

\subsection*{Temperature}

For a parabolic band, the Fermi energy at the required density is $E_F=\hbar^2k_F^2/2m=2.06$ eV. At temperature $T$, the value $k_F^2$ in (\ref{eq:rho}) is replaced by the average of $k^2$ weighted with $-\partial f/\partial E$, where $f$ is the Fermi function. Because $k^2\propto E$ and the weight is symmetric about the chemical potential $\mu$, the average energy is $\mu$, apart from terms of order $e^{-\mu/k_BT}$. Hence $\rho(T)/\rho(0)=E_F/\mu$.

The density fixes $\mu$. The Sommerfeld expansion of $\int\! E^{1/2}f\,dE$, set equal to its zero-temperature value, reads
\begin{equation}
\tfrac23\mu^{3/2}\left[1+\frac{\pi^2}{8}\left(\frac{k_BT}{\mu}\right)^2\right]=\tfrac23E_F^{3/2}.
\end{equation}
Raising both sides to the power $2/3$ and keeping the leading correction gives
\begin{equation}
\mu\simeq E_F\left[1-\frac{\pi^2}{12}\left(\frac{k_BT}{E_F}\right)^2\right],
\qquad
\frac{\rho(T)}{\rho(0)}\simeq1+\frac{\pi^2}{12}\left(\frac{k_BT}{E_F}\right)^2 .
\end{equation}
At 300 K, $k_BT=0.0259$ eV and the rise is $0.82\times(0.0259/2.06)^2$, or 0.013\%. The zero-temperature formula thus serves at room temperature, as long as the gas stays this degenerate and scattering is still left out.

\subsection*{Imperfect transmission}

If a channel is transmitted with probability $\mathcal T$, its conductance is multiplied by $\mathcal T$. Channels are uniform in the area $\pi k_\parallel^2$. With $k_\parallel=k_F\sin\theta$ they are uniform in $s=\sin^2\theta$, so
\begin{equation}
\rho=\frac{h}{2e^2}\,\frac{4\pi}{k_F^2}\,\frac{1}{\langle\mathcal T\rangle},
\qquad
\langle\mathcal T\rangle=\int_0^1\mathcal T(s)\,ds .
\end{equation}

\paragraph{Velocity mismatch.} Take as a model metal free electrons of mass $m_e$ with Fermi wave vector $12\ \mathrm{nm}^{-1}$, and let the semiconductor band edge stay flat up to the interface. Let $r$ and $t$ be the reflected and transmitted amplitudes, and $v_1$ and $v_2$ the normal velocities in semiconductor and metal. Continuity of $\psi$ and of $\psi'/m$ requires
\begin{equation}
1+r=t,\qquad v_1(1-r)=v_2t .
\end{equation}
Eliminating $r$ gives $t=2v_1/(v_1+v_2)$. The flux ratio is
\begin{equation}
\mathcal T=\frac{v_2}{v_1}\,t^2=\frac{4v_1v_2}{(v_1+v_2)^2}.
\end{equation}
Head-on, $v_1:v_2=4.027/0.3:12=13.4:12$, which is nearly matched. At grazing incidence $v_1\to0$ and $\mathcal T\to0$. The average over channels is 0.93, which raises $\rho$ from $1.00$ to $1.07\times10^{-10}\ \Omega\,\mathrm{cm}^2$. This depends on the rough mass: with $m=0.5\,m_e$, which a nonparabolic band can reach at this wave vector, the average is 0.82.

\paragraph{Band bending.} A larger effect appears if the band edge rises toward the metal by a good part of the Fermi energy. Let $U(x)$ be this rise at distance $x$ from the interface. In the Thomas--Fermi approximation the local kinetic energy at the Fermi level is $E_F-U$, so the local density is $n(1-U/E_F)^{3/2}$, or zero where $U>E_F$. The uncompensated donor charge bends the band:
\begin{equation}
U''=\frac{e^2n}{\varepsilon_r\varepsilon_0}\left[1-\left(1-\frac{U}{E_F}\right)^{3/2}\right].
\end{equation}
For small $U$ the bracket is $3U/2E_F$. The bending then decays as $e^{-x/\lambda}$ with $\lambda^2=2\varepsilon_r\varepsilon_0E_F/(3e^2n)$, which gives $\lambda=0.56$ nm at the required density.

The boundary value is $U(0)=E_F+\Delta$, where $\Delta$ is the band edge at the interface measured from the Fermi level. The values of $\Delta$ below are trial values, not measured barriers. The profile was integrated numerically over $10\lambda$. The wave equation was then solved through 600 slices of constant potential for 120 values of $s$. Halving both numbers changes $\langle\mathcal T\rangle$ by at most $1.5\times10^{-5}$. Resistivities are in $10^{-10}\ \Omega\,\mathrm{cm}^2$.

\begin{center}
\begin{tabular}{ccccc}
 & \multicolumn{2}{c}{$n=2.2\times10^{21}\ \mathrm{cm}^{-3}$} & \multicolumn{2}{c}{$n=1.0\times10^{21}\ \mathrm{cm}^{-3}$}\\
$\Delta$ (eV) & $\langle\mathcal T\rangle$ & $\rho$ & $\langle\mathcal T\rangle$ & $\rho$\\
$-0.4$ & 0.51 & 2.0 & 0.55 & 3.1\\
$0$ & 0.39 & 2.5 & 0.38 & 4.4\\
$+0.4$ & 0.29 & 3.5 & 0.23 & 7.3
\end{tabular}
\end{center}

The contact suffers even when the band edge stays below the Fermi level. Since $k_\parallel$ is conserved, the squared normal wave vector is $k_F^2(1-s-U/E_F)$. A classical electron reaches the metal if this is positive at $x=0$, that is, if $s<-\Delta/E_F$. For $\Delta=-0.4$ eV at the higher density, this admits a fraction $0.4/2.06=0.19$ of the channels. These contribute at most 0.19 to $\langle\mathcal T\rangle=0.51$, so tunnelling supplies at least 0.3. For $\Delta\ge0$ no channel is classically open, and all the transmission is tunnelling.

At $\Delta=-0.4$ eV the lower density has the larger $\langle\mathcal T\rangle$, contrary to the other two rows. Its Fermi energy is 1.22 eV, so its classically open fraction is $0.4/1.22=0.33$. These open channels supply 0.28 of $\langle\mathcal T\rangle$, against 0.18 at the higher density. That gain outweighs the fall in the tunnelling part from 0.33 to 0.27. The resistivity at the lower density is still higher, because there are fewer channels.

\subsection*{What this means for a contact}

Imperfect transmission moves the number far more than temperature does. With the trial band edges, $\rho$ at $2.2\times10^{21}\ \mathrm{cm}^{-3}$ is 2.0 to 3.5 times the ideal value, so the target would require a still higher density or a more transparent interface. With $\Delta$ held at these trial values, the model reaches the target only at about $7.5\times10^{21}$ to $1.2\times10^{22}\ \mathrm{cm}^{-3}$. One band of $\mathrm{In_2O_3}$ is full at two electrons per primitive cell, $3.9\times10^{21}\ \mathrm{cm}^{-3}$, and the single isotropic valley cannot hold more, so these densities show the size of the penalty and are not a doping goal. At $1.0\times10^{21}\ \mathrm{cm}^{-3}$, lowering $\Delta$ from $+0.4$ to $-0.4$ eV reduces $\rho$ by a factor of 2.4. Raising the density to $2.2\times10^{21}\ \mathrm{cm}^{-3}$ at fixed $\Delta=0$ reduces it by 1.7. Within this model, then, a shift of 0.8 eV in the alignment of the bands matters about as much as a doubling of the doping, or somewhat more.

These factors are rough. The screening length of 0.56 nm is shorter than both the Fermi wavelength, $2\pi/k_F=1.6$ nm, and the mean donor spacing, $n^{-1/3}=0.77$ nm if each donor gives one electron. It is also shorter than the lattice constant of 1.01 nm. The field at the interface is 27 to 38 MV/cm at the higher density and 12 to 21 MV/cm at the lower, above the several MV/cm at which bulk wide-gap oxides break down, so a fixed mass and the static permittivity are doubtful there. A smooth Thomas--Fermi profile in a uniform donor background is therefore a crude picture. With $\varepsilon_r=4$ the range 2.0 to 3.5 becomes 1.7 to 2.5, and with a metal Fermi wave vector of $17\ \mathrm{nm}^{-1}$ it becomes 2.3 to 4.1. The alignment factor of 2.4 falls to 1.8 for $\varepsilon_r=4$ and runs from 2.0 to 2.8 as $m$ goes from $0.2$ to $0.4\,m_e$. The model also leaves out image forces, disorder, the nonparabolic band and the real bands of the metal. Disorder can break the conservation of $\mathbf k_\parallel$ on which the transmission figures rest. The ideal density of $2.2\times10^{21}\ \mathrm{cm}^{-3}$ depends on none of the trial values, but it does depend on the isotropic valley, on unit transmission and on counting the full drop between reservoirs.
